# Comment on temperature rescaling in classical simulations of phonon heat transport: a program that tests the result

```python
"""
Result under test: choosing a classical simulation temperature T_MD that matches
the total quantum phonon energy at T, and multiplying conductivity by dT_MD/dT,
does not correct individual mode energies or three-phonon scattering rates.

Symbols: f frequency (THz); n Bose occupation; x = h f/(k_B T);
g(x) = sinh(x/2)/(x/2); decay: mode -> 1 + 2; combination: mode + 1 -> 2.
At equal T, quantum rate / classical rate = g(x)/(g(x1) g(x2)): above 1 for
decay and below 1 for combination. Classical rates are proportional to T_MD.
The lattice is an InSb-like model with rough inputs and a chosen smooth coupling.
In sums over triads the third frequency is set by exact energy conservation;
a Gaussian of finite width replaces the energy delta function.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = const.k
KELVIN_PER_THZ = const.h * 1e12 / KB
CELL_NM = 0.408
CELL_VOLUME = (CELL_NM * 1e-9) ** 3
CELL_MASS_U = 236.6
COUPLING = 0.5
SOUND_SPEED = 2000.0
RATE_UNIT = (np.pi * const.hbar * COUPLING ** 2
             / (CELL_MASS_U * const.atomic_mass * SOUND_SPEED ** 2)
             * (2 * np.pi * 1e12) ** 2)
DEGENERACY = np.array([2.0, 1.0, 2.0, 1.0])   # TA, LA, TO, LO
TA_TOP, LA_TOP, TO_TOP, LO_TOP = 1.5, 4.0, 5.5, 5.8
TO_DROP, LO_DROP = 0.3, 1.0


def bose(f, T):
    return 1.0 / np.expm1(KELVIN_PER_THZ * f / T)


def classical_action(f, T):
    return T / (KELVIN_PER_THZ * f)


def mode_heat_capacity(f, T):
    half = KELVIN_PER_THZ * f / (2 * T)
    return KB * (half / np.sinh(half)) ** 2


def g(x):
    return np.sinh(x / 2) / (x / 2)


# ---------- one triad: exact quantum and classical time evolution ----------
def quantum_parent_change(n, n1, n2, t):
    shift = np.arange(-n, min(n1, n2) + 1)
    k = shift[:-1]
    hop = np.sqrt((n + k + 1.0) * (n1 - k) * (n2 - k))
    energy, vec = np.linalg.eigh(np.diag(hop, 1) + np.diag(hop, -1))
    start = vec[n, :]                       # row with shift = 0
    psi = vec @ (np.exp(-1j * energy * t) * start)
    return float(np.sum(np.abs(psi) ** 2 * shift))


def classical_parent_change(n, n1, n2, t):
    def motion(_, a):
        return -1j * np.array([a[1] * a[2], a[0] * np.conj(a[2]),
                               a[0] * np.conj(a[1])])
    changes = []
    for phase in 2 * np.pi * np.arange(8) / 8:
        a0 = np.array([np.sqrt(n) * np.exp(1j * phase), np.sqrt(n1),
                       np.sqrt(n2)], dtype=complex)
        sol = solve_ivp(motion, (0, t), a0, method="DOP853",
                        rtol=1e-12, atol=1e-14)
        changes.append(abs(sol.y[0, -1]) ** 2 - n)
    return float(np.mean(changes))


def relaxation_factors(change, n, n1, n2, step=1):
    t = 1e-3
    base = change(n, n1, n2, t)
    decay = -(change(n + step, n1, n2, t) - base) / (step * t ** 2)
    # the daughter gains what the parent loses
    combination = (change(n, n1 + step, n2, t) - base) / (step * t ** 2)
    return decay, combination


q_decay, q_comb = relaxation_factors(quantum_parent_change, 2, 5, 4)
c_decay, c_comb = relaxation_factors(classical_parent_change, 2, 5, 4)
c2_decay, c2_comb = relaxation_factors(classical_parent_change, 4, 10, 8)
assert abs(q_decay - (1 + 5 + 4)) < 0.02
assert abs(c_decay - (5 + 4)) < 0.02
assert abs(q_comb - (4 - 2)) < 0.02 and abs(c_comb - (4 - 2)) < 0.02
assert abs(c2_decay / c_decay - 2) < 0.02
assert abs(c2_comb / c_comb - 2) < 0.02

# ---------- rate ratios over random energy-conserving triads ----------
rng = np.random.default_rng(4)
fa, fb = rng.uniform(0.1, 3.0, (2, 4000))
temps = rng.uniform(20, 600, 4000)


def rate_ratios(f1, f2, T):
    """Decay of f1+f2 into f1 and f2; combination of f1 with f2."""
    total = f1 + f2
    decay = ((1 + bose(f1, T) + bose(f2, T))
             / (classical_action(f1, T) + classical_action(f2, T)))
    comb = ((bose(f2, T) - bose(total, T))
            / (classical_action(f2, T) - classical_action(total, T)))
    return decay, comb


ratio_decay, ratio_comb = rate_ratios(fa, fb, temps)
xa, xb = KELVIN_PER_THZ * fa / temps, KELVIN_PER_THZ * fb / temps
assert np.allclose(ratio_decay, g(xa + xb) / (g(xa) * g(xb)), rtol=1e-8)
assert np.allclose(ratio_comb, g(xa) / (g(xb) * g(xa + xb)), rtol=1e-8)
assert np.all(ratio_decay > 1) and np.all(ratio_comb < 1)


# ---------- lattice model ----------
def branches(k, ta_top=TA_TOP):
    """Frequencies in THz and their slopes with respect to s(k)."""
    s = np.sqrt(np.sum(np.sin(k / 2) ** 2, axis=-1) / 3)
    one = np.ones_like(s)
    f = np.stack([ta_top * s, LA_TOP * s, TO_TOP - TO_DROP * s ** 2,
                  LO_TOP - LO_DROP * s ** 2], axis=-1)
    slope = np.stack([ta_top * one, LA_TOP * one, -2 * TO_DROP * s,
                      -2 * LO_DROP * s], axis=-1)
    return f, slope, s


def velocities(k, ta_top=TA_TOP):
    _, slope, s = branches(k, ta_top)
    ds = np.sin(k) / (12 * s[..., None])
    return (2 * np.pi * 1e12 * CELL_NM * 1e-9
            * slope[..., :, None] * ds[..., None, :])


k_test = np.array([0.7, -1.1, 1.9])
v_test = velocities(k_test)
for axis in range(3):
    dk = np.zeros(3)
    dk[axis] = 1e-5
    fd = (branches(k_test + dk)[0] - branches(k_test - dk)[0]) / 2e-5
    assert np.allclose(v_test[:, axis], fd * 2 * np.pi * 1e12
                       * CELL_NM * 1e-9, rtol=1e-6, atol=1e-3)


def build(N=12, width=0.12, ta_top=TA_TOP):
    line = (np.arange(N) + 0.5) * 2 * np.pi / N - np.pi
    k1 = np.stack(np.meshgrid(line, line, line, indexing="ij"),
                  axis=-1).reshape(-1, 3)
    f1 = branches(k1, ta_top)[0]
    pos = line[N // 2:]
    points, multiplicity = [], []
    for i in range(N // 2):
        for j in range(i + 1):
            for m in range(j + 1):
                points.append([pos[i], pos[j], pos[m]])
                distinct = len({i, j, m})
                multiplicity.append(8 * {1: 1, 2: 3, 3: 6}[distinct])
    points = np.array(points)
    f0 = branches(points, ta_top)[0]
    v = velocities(points, ta_top)
    weight = np.outer(multiplicity, DEGENERACY) / N ** 3
    pieces = []
    for iq, q in enumerate(points):
        for is_decay in (False, True):
            k2 = q - k1 if is_decay else q + k1
            f2 = branches(k2, ta_top)[0]
            folded = np.any(np.abs(k2) > np.pi + 1e-9, axis=1)
            for b in range(4):
                f = f0[iq, b]
                shell = f - f1 if is_decay else f + f1
                detuning = shell[:, :, None] - f2[:, None, :]
                keep = (np.abs(detuning) < 4 * width) & (
                    shell[:, :, None] > 0.02)
                p, b1, b2 = np.nonzero(keep)
                gauss = (np.exp(-0.5 * (detuning[p, b1, b2] / width) ** 2)
                         / (width * np.sqrt(2 * np.pi)))
                w = gauss * DEGENERACY[b1] * DEGENERACY[b2] / N ** 3
                if is_decay:
                    w = 0.5 * w
                partner, third = f1[p, b1], shell[p, b1]
                size = len(p)
                pieces.append((np.full(size, 4 * iq + b), partner, third,
                               w * f * partner * third,
                               np.full(size, is_decay), folded[p]))
    cols = [np.concatenate(c) for c in zip(*pieces)]
    speed2 = np.sum(v ** 2, axis=-1).ravel()
    return SimpleNamespace(
        f=f0.ravel(), weight=weight.ravel(), v2=speed2 / 3,
        speed=np.sqrt(speed2), branch=np.tile(np.arange(4), len(points)),
        index=cols[0], f1=cols[1], f2=cols[2], strength=cols[3],
        decay=cols[4], folded=cols[5])


def rates(m, T, classical=False, select=None):
    if classical:
        n1, n2, vacuum = (classical_action(m.f1, T),
                          classical_action(m.f2, T), 0.0)
    else:
        n1, n2, vacuum = bose(m.f1, T), bose(m.f2, T), 1.0
    factor = np.where(m.decay, vacuum + n1 + n2, n1 - n2)
    if select is not None:
        factor = factor * select
    return RATE_UNIT * np.bincount(m.index, weights=m.strength * factor,
                                   minlength=len(m.f))


def matched_temperature(m, T, zero_point):
    energy = KELVIN_PER_THZ * m.f * (bose(m.f, T) + 0.5 * zero_point)
    return np.sum(m.weight * energy) / np.sum(m.weight)


def temperature_slope(m, T):
    return np.sum(m.weight * mode_heat_capacity(m.f, T)) / (
        KB * np.sum(m.weight))


def contributions(m, heat_capacity, gamma):
    return m.weight * heat_capacity * m.v2 / gamma / CELL_VOLUME


def compare(m, T, thickness=None, select=None):
    """Conductivities: quantum, plain classical, rescaled with and without ZPE."""
    edge = 0.0 if thickness is None else m.speed / thickness
    slope = temperature_slope(m, T)
    out = [contributions(m, mode_heat_capacity(m.f, T),
                         rates(m, T, select=select) + edge).sum()]
    for t_md, factor in ((T, 1.0), (matched_temperature(m, T, 1), slope),
                         (matched_temperature(m, T, 0), slope)):
        out.append(factor * contributions(
            m, KB, rates(m, t_md, True, select) + edge).sum())
    return np.array(out)


model = build()
T0 = 80.0
assert abs(model.weight.sum() - 6) < 1e-10
T_zp = matched_temperature(model, T0, 1)
T_no = matched_temperature(model, T0, 0)
slope0 = temperature_slope(model, T0)
for zp in (0, 1):
    fd = (matched_temperature(model, T0 + 0.01, zp)
          - matched_temperature(model, T0 - 0.01, zp)) / 0.02
    assert abs(fd - slope0) < 1e-6
assert T_no < T0 < T_zp

# mode energies from explicit level sums, and their single crossing with k_B T_MD
f_scan = np.linspace(0.2, 6.0, 60)
levels = np.arange(3000)
boltz = np.exp(-np.outer(KELVIN_PER_THZ * f_scan / T0, levels))
mean_level = boltz @ levels / boltz.sum(axis=1)
energy_no = KELVIN_PER_THZ * f_scan * mean_level
energy_zp = energy_no + KELVIN_PER_THZ * f_scan / 2
assert np.all(np.diff(energy_no) < 0) and np.all(np.diff(energy_zp) > 0)
assert np.allclose(mean_level, bose(f_scan, T0), rtol=1e-9)
assert np.all(np.diff(mode_heat_capacity(f_scan, T0)) < 0)
cross_zp = brentq(lambda f: KELVIN_PER_THZ * f * (bose(f, T0) + 0.5) - T_zp,
                  0.01, 6)
cross_no = brentq(lambda f: KELVIN_PER_THZ * f * bose(f, T0) - T_no, 0.01, 6)

# channel-resolved errors on the whole lattice
gamma_q = rates(model, T0)
gamma_zp = rates(model, T_zp, True)
gamma_no = rates(model, T_no, True)
assert gamma_q.min() > 0
comb_q = rates(model, T0, select=~model.decay)
comb_md = rates(model, T_zp, True, ~model.decay)
dec_q = rates(model, T0, select=model.decay)
dec_md = rates(model, T_no, True, model.decay)
has_comb, has_dec = comb_q > 0, dec_q > 0
assert np.all(comb_md[has_comb] > comb_q[has_comb])
assert np.all(dec_md[has_dec] < dec_q[has_dec])

# order of the high-temperature errors (a limit of the formulas only)
hot1, hot2 = compare(model, 4000.0), compare(model, 8000.0)
err1, err2 = hot1[1:] / hot1[0] - 1, hot2[1:] / hot2[0] - 1
mean_theta = KELVIN_PER_THZ * np.sum(model.weight * model.f) / 6
assert abs(err1[0] / err2[0] - 4) < 0.2
assert abs(err1[1] / err2[1] - 4) < 0.2
assert abs(err2[2] * 8000.0 / (mean_theta / 2) - 1) < 0.05

# ---------- worked example ----------
kap = compare(model, T0)
cv0 = mode_heat_capacity(model.f, T0)
part_q = contributions(model, cv0, gamma_q)
part_c = contributions(model, KB, gamma_zp)
share_q = np.bincount(model.branch, weights=part_q) / part_q.sum() * 100
share_c = np.bincount(model.branch, weights=part_c) / part_c.sum() * 100

print("Inputs (rough InSb-like model)")
print(f"cell edge {CELL_NM} nm, cell mass {CELL_MASS_U} u, T {T0:.0f} K")
print(f"branch tops TA {TA_TOP}, LA {LA_TOP}, TO {TO_TOP}, LO {LO_TOP} THz")
print(f"optical drops to zone corner: TO {TO_DROP}, LO {LO_DROP} THz")
print(f"coupling {COUPLING}, reference speed {SOUND_SPEED:.0f} m/s")
print(f"h x 1 THz / k_B = {KELVIN_PER_THZ:.3f} K")
print("One triad, occupations parent 2, daughters 5 and 4")
print(f"decay factor: quantum {q_decay:.3f}, classical {c_decay:.3f}")
print(f"combination factor: quantum {q_comb:.3f}, classical {c_comb:.3f}")
print("Temperature matching at 80 K")
print(f"T_MD with zero-point {T_zp:.2f} K, without {T_no:.2f} K")
print(f"dT_MD/dT = {slope0:.4f}")
print(f"energy match only at {cross_zp:.2f} THz (with), "
      f"{cross_no:.2f} THz (without)")
for f in (1.0, 5.5):
    print(f"{f} THz: n {bose(f, T0):.4f}, n+1/2 {bose(f, T0) + .5:.4f}, "
          f"C/k_B {mode_heat_capacity(f, T0) / KB:.4f}")
    print(f"   MD action: with {classical_action(f, T_zp):.4f}, "
          f"without {classical_action(f, T_no):.4f}")
rd, rc = rate_ratios(1.2, 2.3, T0)
print("Classical temperature needed for the right rate at 80 K")
print(f"decay 3.5 -> 1.2 + 2.3 THz: ratio {rd:.4f}, needs {rd * T0:.2f} K")
print(f"combination 1.2 + 2.3 -> 3.5 THz: ratio {rc:.4f}, "
      f"needs {rc * T0:.2f} K")
print("MD rate / quantum rate over all modes (min, max)")
for name, gam in (("with zero-point", gamma_zp), ("without", gamma_no)):
    r = gam / gamma_q
    print(f"{name}: {r.min():.3f}, {r.max():.3f}")
print("Conductivity at 80 K (W/m/K)")
print(f"quantum {kap[0]:.2f}, plain classical {kap[1]:.2f}")
print(f"rescaled with zero-point {kap[2]:.2f}, without {kap[3]:.2f}")
for name, gam in (("with zero-point", gamma_zp), ("without", gamma_no)):
    only_c = contributions(model, cv0, gam).sum()
    only_r = contributions(model, slope0 * KB, gamma_q).sum()
    print(f"{name}: only C corrected {only_c:.2f}, "
          f"only rates corrected {only_r:.2f}")
print("Share of conductivity TA, LA, TO, LO (%)")
print("quantum  ", " ".join(f"{s:.1f}" for s in share_q))
print("classical", " ".join(f"{s:.1f}" for s in share_c))
print("kappa/quantum: plain, rescaled with, rescaled without zero-point")
for T in (40.0, 80.0, 160.0, 300.0):
    r = compare(model, T)
    print(f"{T:.0f} K:", " ".join(f"{y:.3f}" for y in r[1:] / r[0]))
thin = compare(model, T0, 1e-6)
loss = (1 - thin / kap) * 100
print(f"1 um layer, loss of kappa: quantum {loss[0]:.1f} %, "
      f"with {loss[2]:.1f} %, without {loss[3]:.1f} %")
print(f"High-T: mean h f/(2 k_B) {mean_theta / 2:.2f} K; "
      f"error x T at 8000 K {err2[2] * 8000:.2f} K")
print(f"error(4000 K)/error(8000 K): plain {err1[0] / err2[0]:.3f}, "
      f"with {err1[1] / err2[1]:.3f}, without {err1[2] / err2[2]:.3f}")

print("Neglected effects and model sensitivity at 80 K")
umk = compare(model, T0, 1e-5, model.folded)
print(f"umklapp only, 10 um edge: quantum {umk[0]:.2f} W/m/K; ratios "
      + " ".join(f"{y:.3f}" for y in umk[1:] / umk[0]))
carriers_cm3, mobility = 1e15, 5e5
sigma = carriers_cm3 * 1e6 * const.e * mobility * 1e-4
lorenz = np.pi ** 2 / 3 * (KB / const.e) ** 2
print(f"electrons: {carriers_cm3:.0e} cm^-3, {mobility:.0e} cm2/Vs give "
      f"{lorenz * sigma * T0:.4f} W/m/K")
omega = 2 * np.pi * 1e12 * model.f
print(f"largest rate/angular frequency: quantum {(gamma_q / omega).max():.4f}, "
      f"MD with zero-point {(gamma_zp / omega).max():.4f}")
for name, options in (("TA top 1.1 THz", dict(ta_top=1.1)),
                      ("grid 14 not 12", dict(N=14)),
                      ("width 0.18 not 0.12 THz", dict(width=0.18))):
    alt = compare(build(**options), T0)
    print(f"{name}: quantum {alt[0]:.2f} W/m/K; ratios "
          + " ".join(f"{y:.3f}" for y in alt[1:] / alt[0]))
print("checks complete")
```

Output:

```
Inputs (rough InSb-like model)
cell edge 0.408 nm, cell mass 236.6 u, T 80 K
branch tops TA 1.5, LA 4.0, TO 5.5, LO 5.8 THz
optical drops to zone corner: TO 0.3, LO 1.0 THz
coupling 0.5, reference speed 2000 m/s
h x 1 THz / k_B = 47.992 K
One triad, occupations parent 2, daughters 5 and 4
decay factor: quantum 10.000, classical 9.000
combination factor: quantum 2.000, classical 2.000
Temperature matching at 80 K
T_MD with zero-point 113.37 K, without 30.08 K
dT_MD/dT = 0.6818
energy match only at 3.89 THz (with), 2.86 THz (without)
1.0 THz: n 1.2166, n+1/2 1.7166, C/k_B 0.9705
   MD action: with 2.3622, without 0.6268
5.5 THz: n 0.0383, n+1/2 0.5383, C/k_B 0.4331
   MD action: with 0.4295, without 0.1140
Classical temperature needed for the right rate at 80 K
decay 3.5 -> 1.2 + 2.3 THz: ratio 1.0809, needs 86.47 K
combination 1.2 + 2.3 -> 3.5 THz: ratio 0.7914, needs 63.31 K
MD rate / quantum rate over all modes (min, max)
with zero-point: 1.219, 2.291
without: 0.323, 0.608
Conductivity at 80 K (W/m/K)
quantum 43.21, plain classical 37.24
rescaled with zero-point 17.92, without 67.53
with zero-point: only C corrected 25.23, only rates corrected 30.57
without: only C corrected 95.08, only rates corrected 30.57
Share of conductivity TA, LA, TO, LO (%)
quantum   62.2 37.1 0.1 0.6
classical 62.3 35.8 0.3 1.6
kappa/quantum: plain, rescaled with, rescaled without zero-point
40 K: 0.666 0.117 1.334
80 K: 0.862 0.415 1.563
160 K: 0.960 0.769 1.442
300 K: 0.988 0.925 1.264
1 um layer, loss of kappa: quantum 45.9 %, with 34.0 %, without 56.9 %
High-T: mean h f/(2 k_B) 83.29 K; error x T at 8000 K 83.25 K
error(4000 K)/error(8000 K): plain 4.000, with 3.999, without 1.999
Neglected effects and model sensitivity at 80 K
umklapp only, 10 um edge: quantum 183.87 W/m/K; ratios 0.883 0.495 0.999
electrons: 1e+15 cm^-3, 5e+05 cm2/Vs give 0.0157 W/m/K
largest rate/angular frequency: quantum 0.0098, MD with zero-point 0.0146
TA top 1.1 THz: quantum 36.15 W/m/K; ratios 0.826 0.402 1.425
grid 14 not 12: quantum 40.71 W/m/K; ratios 0.869 0.418 1.576
width 0.18 not 0.12 THz: quantum 30.98 W/m/K; ratios 0.862 0.415 1.563
checks complete
```
